# A nodal ring in a mirror plane and its fate under spin-orbit coupling: verification in Python

```python
"""
Result under test: two bands with opposite mirror eigenvalues cross on a closed
ring in the mirror plane kz = 0, with no help from inversion P or time reversal T.
With spin-orbit coupling, and the mirror intact, the crossings that survive in this
plane are those of opposite spinful mirror labels. Off the plane, or with the mirror
broken, bands can still touch at other points.

Symbols: kx, ky, kz are dimensionless angles (wave vector times lattice constant).
tau acts on the orbitals (s, p_z), s on spin. Spinless mirror: tau_z.
Spinful mirror: -i tau_z s_z, so label -i means tau_z s_z = +1.
m, t, tz: inversion energy and hoppings; v: s-p_z hopping along z;
w, u: terms breaking P, PT and the T that takes k to -k; lam: spin-orbit coupling;
beta: P-breaking splitting opposite in the two orbitals; common: the same in both;
jz, jx: exchange field normal to the mirror plane / in it. Energies in eV.
"""
import numpy as np
from scipy.optimize import minimize, minimize_scalar, brentq
from scipy.constants import k as k_boltzmann, e as e_charge

a_nm, c_nm = 0.7, 0.4
m, t, tz, v = 0.2, 0.8, 0.4, 0.6
w, u = 0.05, 0.3
lam, J = 0.05, 0.5
beta_small, beta_large = 0.03, 0.08
gamma = 0.02
sin, cos, pi = np.sin, np.cos, np.pi

I2 = np.eye(2, dtype=complex)
X = np.array([[0, 1], [1, 0]], dtype=complex)
Y = np.array([[0, -1j], [1j, 0]])
Z = np.diag([1.0 + 0j, -1.0])


def assemble(terms):
    return sum(np.asarray(c)[..., None, None] * M for c, M in terms)


def mass(kx, ky, kz, tilt=0.0):
    return (-m + t * (2 - cos(kx) - cos(ky)) + tz * (1 - cos(kz))
            + tilt * sin(kx))


def spinless(kx, ky, kz, mix=0.0):
    return assemble([(mass(kx, ky, kz, w), Z), (v * sin(kz), Y),
                     (u * sin(kz) * sin(ky) + mix, X)])


def spinful(kx, ky, kz, soc=lam, beta=0.0, common=0.0, jz=0.0, jx=0.0):
    return assemble([
        (mass(kx, ky, kz), np.kron(Z, I2)), (v * sin(kz), np.kron(Y, I2)),
        (soc * sin(kx), np.kron(X, Y)), (-soc * sin(ky), np.kron(X, X)),
        (beta * sin(kx), np.kron(Z, Z)),
        (common * sin(kx) + jz, np.kron(I2, Z)), (jx, np.kron(I2, X))])


def gap(ham, low, k, **opts):
    """Direct gap between levels low and low+1, counted from zero."""
    levels = np.linalg.eigvalsh(ham(*k, **opts))
    return levels[..., low + 1] - levels[..., low]


def ray_min(ham, low, phi, **opts):
    """Smallest direct gap along an in-plane ray: (radius, gap)."""
    def on_ray(r):
        return gap(ham, low, (r * cos(phi), r * sin(phi), 0 * r), **opts)
    r = np.linspace(0.1, 2.0, 191)
    i = int(np.clip(np.argmin(on_ray(r)), 1, len(r) - 2))
    best = minimize_scalar(on_ray, bounds=(r[i - 1], r[i + 1]),
                           method="bounded", options={"xatol": 1e-12})
    return best.x, float(best.fun)


def axis_crossing(tilt):
    """Positive root k of -m + t(1 - cos k) + tilt sin k = 0."""
    return -np.arctan2(tilt, t) + np.arccos((t - m) / np.hypot(t, tilt))


def berry_phase(ham, points):
    vec = np.linalg.eigh(ham(*np.asarray(points).T))[1][:, :, 0]
    links = np.sum(vec.conj() * np.roll(vec, -1, axis=0), axis=1)
    return -np.angle(np.prod(links / abs(links)))


rays = np.arange(24) * 2 * pi / 24
axis = np.linspace(-pi, pi, 41)
zone = np.meshgrid(axis, axis, axis, indexing="ij")
ZERO = 1e-6   # eV; a linear crossing is located to about 1e-8 rad

# ---------- spinless ring ----------
k_test = np.array([0.5, 0.4, 0.6])
flip = np.array([1, 1, -1])
assert np.allclose(Z @ spinless(*k_test) @ Z, spinless(*(flip * k_test)))
ring = [ray_min(spinless, 0, p) for p in rays]
assert max(g for _, g in ring) < ZERO
k_right, k_left = axis_crossing(w), axis_crossing(-w)
assert abs(ring[0][0] - k_right) < 1e-6 and abs(ring[12][0] - k_left) < 1e-6
label = []
for kk in [(0.0, 0.0, 0.0), (pi, pi, 0.0)]:
    low = np.linalg.eigh(spinless(*kk))[1][:, 0]
    label.append(float((low.conj() @ Z @ low).real))
assert np.allclose(label, [1, -1])
plane = np.meshgrid(np.linspace(-pi, pi, 121), np.linspace(-pi, pi, 121))
gap_boundary = gap(spinless, 0, (*plane, pi + 0 * plane[0])).min()
assert gap_boundary > 0.5
gap_off = gap(spinless, 0, (*plane, 0.1 + 0 * plane[0])).min()
assert gap_off >= 2 * v * sin(0.1) - 1e-12

# no P or T that takes k to -k (spectrum), no PT (Berry curvature);
# a time reversal about a shifted origin in kx remains
gap_plus, gap_minus = gap(spinless, 0, k_test), gap(spinless, 0, -k_test)
assert abs(gap_plus - gap_minus) > 1e-3
h = 1e-3
corners = k_test + h / 2 * np.array([[-1, -1, 0], [1, -1, 0], [1, 1, 0], [-1, 1, 0]])
curv = berry_phase(spinless, corners) / h**2
d = np.array([u * sin(k_test[2]) * sin(k_test[1]), v * sin(k_test[2]),
              mass(*k_test, w)])
slope = t * sin(k_test[0]) + w * cos(k_test[0])
curv_formula = (u * v * sin(k_test[2])**2 * cos(k_test[1]) * slope
                / (2 * np.linalg.norm(d)**3))
assert abs(curv / curv_formula - 1) < 1e-3 and abs(curv) > 1e-3

# mixing even in kz opens the ring
assert all(abs(ray_min(spinless, 0, p, mix=gamma)[1] - 2 * gamma) < 1e-7
           for p in rays)
opened = min(minimize(lambda q: float(gap(spinless, 0, q, mix=gamma)),
                      [r * cos(p), r * sin(p), 0.0], method="Nelder-Mead",
                      options={"xatol": 1e-8, "fatol": 1e-11}).fun
             for (r, _), p in list(zip(ring, rays))[::3])
assert 2 * gamma * v / np.hypot(v, u) - 1e-9 <= opened <= 2 * gamma + 1e-7

# Berry phase of loops linking the ring
th = np.arange(400) * 2 * pi / 400
loop_sym = np.c_[k_right + 0.3 * cos(th), 0.2 + 0.15 * cos(th), 0.3 * sin(th)]
loop_asym = np.c_[k_right + 0.3 * cos(th), 0.3 * sin(th), 0.3 * sin(th)]
phase_sym = abs(berry_phase(spinless, loop_sym))
phase_asym = abs(berry_phase(spinless, loop_asym))
assert abs(phase_sym - pi) < 1e-8 and abs(phase_asym - pi) > 0.1


# ---------- spinful model: symmetries and spectra ----------
def symmetries(**o):
    """Which of (mirror, inversion, time reversal) the model respects."""
    H = spinful(*k_test, **o)
    H_back = spinful(*(-k_test), **o)
    M, P, S = -1j * np.kron(Z, Z), np.kron(Z, I2), np.kron(I2, Y)
    return (np.allclose(M @ H @ M.conj().T, spinful(*(flip * k_test), **o)),
            np.allclose(P @ H @ P, H_back),
            np.allclose(S @ H_back.conj() @ S, H))


only_mirror = dict(jz=J, beta=beta_large, common=0.04)
assert symmetries() == (True, True, True)
assert symmetries(beta=beta_large) == (True, False, True)
assert symmetries(common=0.04) == (True, False, True)
assert symmetries(jz=J) == (True, True, False)
assert symmetries(jx=J) == (False, True, False)
assert symmetries(**only_mirror) == (True, False, False)

rng = np.random.default_rng(4)
q = rng.uniform(-pi, pi, (3, 200))
f, vz = mass(*q), v * sin(q[2])
g = lam * np.hypot(sin(q[0]), sin(q[1]))
R, D = np.hypot(f, g), np.hypot(f, vz)
D_x = np.hypot(D, lam * sin(q[1]))
b, a_split = beta_large * sin(q[0]), 0.04 * sin(q[0])


def check_spectrum(perp, first, second, **o):
    up = np.array([np.hypot(perp, first), np.hypot(perp, second)])
    expected = np.sort(np.concatenate([up, -up]), axis=0).T
    assert np.allclose(np.linalg.eigvalsh(spinful(*q, **o)), expected, atol=1e-10)


check_spectrum(vz, R, R)
check_spectrum(vz, R + b, R - b, beta=beta_large)
check_spectrum(g, D + a_split, D - a_split, common=0.04)
check_spectrum(g, D + J, D - J, jz=J)
check_spectrum(lam * sin(q[0]), D_x + J, D_x - J, jx=J)

# P and T present: four-fold ring without coupling, full gap with it
k0 = axis_crossing(0.0)
assert max(ray_min(spinful, 1, p, soc=0.0)[1] for p in rays) < ZERO
gaps_centro = [ray_min(spinful, 1, p)[1] for p in rays]
gap_centro = min(gaps_centro)
assert gap_centro > 0.01
assert gap(spinful, 1, zone).min() >= gap_centro - 1e-9


# P broken, T kept
def occupied_minus_i(kx, **o):
    vec = np.linalg.eigh(spinful(kx, 0.0, 0.0, **o))[1][:, :2]
    proj = (np.eye(4) + np.kron(Z, Z)) / 2
    return float(np.trace(vec.conj().T @ proj @ vec).real)


gap_weak = min(ray_min(spinful, 1, p, beta=beta_small)[1] for p in rays)
assert gap_weak > 0.005
assert gap(spinful, 1, zone, beta=beta_small).min() >= gap_weak - 1e-9
kappa = np.sqrt(beta_large**2 - lam**2)
k_in, k_out = axis_crossing(kappa), axis_crossing(-kappa)
for kk in (k_in, k_out, -k_in, -k_out):
    assert gap(spinful, 1, (kk, 0.0, 0.0), beta=beta_large) < 1e-10
counts = [occupied_minus_i(kk, beta=beta_large) for kk in (-k0, 0.05, k0)]
assert np.allclose(counts, [2, 1, 0])
gap_common = min(ray_min(spinful, 1, p, common=beta_large)[1] for p in rays)
assert gap_common > 0.01

# moment normal to the mirror plane
fm = [ray_min(spinful, 0, p, jz=J) for p in rays]
assert max(x[1] for x in fm) < ZERO and abs(fm[0][0] - k0) < 1e-6
assert max(abs(mass(r * cos(p), r * sin(p), 0.0))
           for (r, _), p in zip(fm, rays)) < 1e-6
fm_low = [ray_min(spinful, 0, p, **only_mirror) for p in rays]
assert max(x[1] for x in fm_low) < ZERO
energy_ring = np.linalg.eigvalsh(spinful(k0, 0.0, 0.0, jz=J))[0]
assert abs(energy_ring + np.hypot(J, lam * sin(k0))) < 1e-10
r_opp, gap_opp0 = ray_min(spinful, 1, 0.0, soc=0.0, jz=J)
gap_opp = ray_min(spinful, 1, 0.0, jz=J)[1]
assert gap_opp0 < ZERO and gap_opp > 0.01
kz_axis = brentq(lambda z: np.hypot(mass(0.0, 0.0, z), v * sin(z)) - J, 0.0, pi / 2)
assert gap(spinful, 1, (0.0, 0.0, kz_axis), jz=J) < 1e-9

# moment in the mirror plane
gap_x = gap(spinful, 0, (k0, 0.0, 0.0), jx=J)
gap_y = gap(spinful, 0, (0.0, k0, 0.0), jx=J)
assert gap_x < 1e-10 and abs(gap_y - 2 * lam * sin(k0)) < 1e-10


def weyl_charge(centre):
    """Berry flux / 2 pi of the lowest band through a small ellipsoid."""
    T, F = np.meshgrid(np.linspace(0, pi, 41), np.linspace(0, 2 * pi, 61),
                       indexing="ij")
    H = spinful(centre + 0.005 * sin(T) * cos(F), 0.05 * sin(T) * sin(F),
                0.005 * cos(T), jx=J)
    vec = np.linalg.eigh(H)[1][..., 0]
    vec[:, -1] = vec[:, 0]
    def dot(x, y):
        return np.sum(x.conj() * y, axis=-1)
    p00, p10, p11, p01 = vec[:-1, :-1], vec[1:, :-1], vec[1:, 1:], vec[:-1, 1:]
    flux = -np.angle(dot(p00, p10) * dot(p10, p11) * dot(p11, p01) * dot(p01, p00))
    return flux.sum() / (2 * pi)


charges = [weyl_charge(k0), weyl_charge(-k0)]
assert abs(abs(charges[0]) - 1) < 1e-6 and abs(sum(charges)) < 1e-6

# ---------- sizes of neglected effects ----------
kT = k_boltzmann * 300 / e_charge
boltz = np.exp(-gap_centro / (2 * kT))
ring_disp = 0.03      # assumed common dispersion ring_disp*(cos kx - cos ky)
fine = np.meshgrid(np.linspace(-1.5, 1.5, 601), np.linspace(-1.5, 1.5, 601))
e0 = ring_disp * (cos(fine[0]) - cos(fine[1]))
upper = np.sqrt(mass(*fine, 0.0)**2 + lam**2 * (sin(fine[0])**2 + sin(fine[1])**2))
gap_indirect = (e0 + upper).min() - (e0 - upper).max()
xi, split = 0.2, 1.0  # assumed p-shell coupling; px, py lie this far below p_z
Lz = np.diag([1.0, 0.0, -1.0])
Lp = np.sqrt(2) * np.diag([1.0, 1.0], 1)
Sp = np.array([[0.0, 1.0], [0.0, 0.0]])
LS = np.kron(Lz, Z.real / 2) + (np.kron(Lp, Sp.T) + np.kron(Lp.T, Sp)) / 2
shift = np.linalg.eigvalsh(xi * LS - split * np.kron(Lz @ Lz, np.eye(2)))[-1]
assert abs(shift / (xi**2 / (2 * (split + xi / 2))) - 1) < 0.05
k0_shifted = np.arccos(1 - (m + shift / 2) / t)

print(f"lattice constants a, c = {a_nm}, {c_nm} nm")
print(f"m, t, tz, v = {m}, {t}, {tz}, {v} eV")
print(f"w, u, gamma = {w}, {u}, {gamma} eV")
print(f"lambda, J = {lam}, {J} eV")
print(f"beta below / above threshold = {beta_small} / {beta_large} eV")
print("SPINLESS MODEL")
print(f"ring crossing at +kx = {k_right:.4f} rad = {k_right/a_nm:.4f} nm^-1")
print(f"ring crossing at -kx = {k_left:.4f} rad = {k_left/a_nm:.4f} nm^-1")
print(f"largest gap found on 24 rays = {max(x[1] for x in ring):.1e} eV")
print(f"lower-band mirror label at (0,0), (pi,pi) = {label[0]:+.0f}, {label[1]:+.0f}")
print(f"smallest gap in plane kz=pi = {gap_boundary:.4f} eV")
print(f"smallest gap on grid at kz=0.1 rad = {1e3*gap_off:.2f} meV")
print(f"test point (kx,ky,kz) = {tuple(k_test.tolist())} rad")
print(f"gap at k, at -k = {gap_plus:.4f}, {gap_minus:.4f} eV")
print(f"Berry curvature at k: loop {curv:.5f}, formula {curv_formula:.5f} rad^-2")
print(f"in-plane gap with mixing gamma = {2e3*gamma:.1f} meV")
print(f"smallest gap found in 3D with gamma = {1e3*opened:.2f} meV")
print(f"Berry phase, mirror-symmetric loop = {phase_sym/pi:.6f} pi")
print(f"Berry phase, asymmetric loop = {phase_asym/pi:.4f} pi")
print("SPIN-ORBIT COUPLING (w = u = 0)")
print(f"uncoupled ring on kx axis = {k0:.4f} rad = {k0/a_nm:.4f} nm^-1")
print(f"P and T: smallest gap = {1e3*gap_centro:.2f} meV")
print(f"P and T: largest ray-minimum gap = {1e3*max(gaps_centro):.2f} meV")
print(f"P broken, beta={beta_small} eV: smallest gap = {1e3*gap_weak:.2f} meV")
print(f"P broken, beta={beta_large} eV: ring meets kx axis at {k_in:.4f}, {k_out:.4f} rad")
print(f"  the same = {k_in/a_nm:.4f}, {k_out/a_nm:.4f} nm^-1 (and mirror image at -kx)")
print("  occupied -i states at kx=-k0, 0.05, +k0: "
      + ", ".join(f"{x:.0f}" for x in counts))
print(f"common splitting {beta_large} eV: smallest in-plane gap = {1e3*gap_common:.2f} meV")
print(f"moment along z: largest band 1-2 gap on ring = {max(x[1] for x in fm):.1e} eV")
print(f"moment along z: ring energy on kx axis = {energy_ring:.5f} eV")
print(f"mirror kept, P and T broken: ring on kx axis = {fm_low[0][0]:.4f} rad")
print(f"mirror kept, P and T broken: largest band 1-2 gap = {max(x[1] for x in fm_low):.1e} eV")
print(f"opposite-spin crossing at kx = {r_opp:.4f} rad, gap opened = {1e3*gap_opp:.2f} meV")
print(f"half filling, axis touching at kz = {kz_axis:.4f} rad = {kz_axis/c_nm:.4f} nm^-1")
print(f"moment along x: gap at (k0,0) = {gap_x:.1e} eV, at (0,k0) = {1e3*gap_y:.2f} meV")
print(f"Weyl charges at +k0, -k0 = {charges[0]:+.3f}, {charges[1]:+.3f}")
print("NEGLECTED EFFECTS")
print(f"kT at 300 K = {1e3*kT:.2f} meV, exp(-gap/2kT) = {boltz:.3f}")
print(f"assumed ring dispersion amplitude = {1e3*ring_disp:.0f} meV")
print(f"indirect gap with that dispersion = {1e3*gap_indirect:.2f} meV")
print(f"assumed p-shell coupling, px/py distance = {xi}, {split} eV")
print(f"p_z level shift = {1e3*shift:.2f} meV")
print(f"ring radius change from it = {100*(k0_shifted/k0-1):.2f} %")
print("PASS")
```

Printed output:

```
lattice constants a, c = 0.7, 0.4 nm
m, t, tz, v = 0.2, 0.8, 0.4, 0.6 eV
w, u, gamma = 0.05, 0.3, 0.02 eV
lambda, J = 0.05, 0.5 eV
beta below / above threshold = 0.03 / 0.08 eV
SPINLESS MODEL
ring crossing at +kx = 0.6625 rad = 0.9465 nm^-1
ring crossing at -kx = 0.7874 rad = 1.1248 nm^-1
largest gap found on 24 rays = 8.2e-09 eV
lower-band mirror label at (0,0), (pi,pi) = +1, -1
smallest gap in plane kz=pi = 1.1970 eV
smallest gap on grid at kz=0.1 rad = 119.82 meV
test point (kx,ky,kz) = (0.5, 0.4, 0.6) rad
gap at k, at -k = 0.6990, 0.6904 eV
Berry curvature at k: loop 0.26462, formula 0.26462 rad^-2
in-plane gap with mixing gamma = 40.0 meV
smallest gap found in 3D with gamma = 37.96 meV
Berry phase, mirror-symmetric loop = 1.000000 pi
Berry phase, asymmetric loop = 0.9302 pi
SPIN-ORBIT COUPLING (w = u = 0)
uncoupled ring on kx axis = 0.7227 rad = 1.0325 nm^-1
P and T: smallest gap = 65.98 meV
P and T: largest ray-minimum gap = 68.25 meV
P broken, beta=0.03 eV: smallest gap = 26.43 meV
P broken, beta=0.08 eV: ring meets kx axis at 0.6483, 0.8041 rad
  the same = 0.9261, 1.1487 nm^-1 (and mirror image at -kx)
  occupied -i states at kx=-k0, 0.05, +k0: 2, 1, 0
common splitting 0.08 eV: smallest in-plane gap = 58.64 meV
moment along z: largest band 1-2 gap on ring = 4.6e-09 eV
moment along z: ring energy on kx axis = -0.50109 eV
mirror kept, P and T broken: ring on kx axis = 0.8283 rad
mirror kept, P and T broken: largest band 1-2 gap = 1.1e-08 eV
opposite-spin crossing at kx = 1.4455 rad, gap opened = 99.21 meV
half filling, axis touching at kz = 0.9837 rad = 2.4593 nm^-1
moment along x: gap at (k0,0) = 0.0e+00 eV, at (0,k0) = 66.14 meV
Weyl charges at +k0, -k0 = +1.000, -1.000
NEGLECTED EFFECTS
kT at 300 K = 25.85 meV, exp(-gap/2kT) = 0.279
assumed ring dispersion amplitude = 30 meV
indirect gap with that dispersion = 51.11 meV
assumed p-shell coupling, px/py distance = 0.2, 1.0 eV
p_z level shift = 17.89 meV
ring radius change from it = 2.32 %
PASS
```
